# Roughness factor and inner-layer capacitance from a Parsons-Zobel plot: verification in Python

```python
# Parsons-Zobel analysis of zero-charge capacitances.
# Result under test: 1/C = 1/(R*C_H) + (1/R)*(1/C_GC), with
#   C     zero-charge capacitance per geometric area
#   C_GC  = eps*kappa, diffuse-layer (Gouy-Chapman) capacitance at zero charge
#   C_H   inner-layer capacitance per true area
#   R     roughness factor = true area / geometric area
# so that R = 1/slope and C_H = slope/intercept.
# Capacitances are in uF/cm2, lengths in nm, concentrations in mmol/L.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, quad
from scipy.optimize import brentq

# ---------- inputs (illustrative values) ----------
temperature = 298.15
eps_r = 78.4
C_H_true = 70.0
R_true = 1.20
conc = np.array([2.0, 5.0, 10.0, 20.0, 50.0, 100.0])
period_coarse, period_fine = 1000.0, 10.0
relative_error = 0.01
patch_split = 0.100          # V, difference of the two zero-charge potentials
decrement = 15.0             # loss of relative permittivity per mol/L, rough

kT = const.k * temperature
thermal_volt = kT / const.e
eps = eps_r * const.epsilon_0
TO_UF = 100.0                # F/m2 to uF/cm2


def inverse_debye(c, permittivity):
    """kappa in 1/nm; c in mmol/L equals mol/m3."""
    number_density = c * const.N_A
    return 1e-9 * np.sqrt(2 * number_density * const.e**2 / (permittivity * kT))


kappa = inverse_debye(conc, eps)
C_GC = eps * kappa * 1e9 * TO_UF
inner_length = eps / (C_H_true / TO_UF) * 1e9     # eps/C_H in nm


# ---------- flat electrode: nonlinear Poisson-Boltzmann with inner layer ----------
def flat_charge(u_metal, ratio):
    """Reduced charge and diffuse-layer potential; ratio = C_GC/C_H."""
    z = np.linspace(0, 20, 300)
    start = u_metal / (1 + ratio) * np.exp(-z)
    sol = solve_bvp(lambda t, v: np.vstack([v[1], np.sinh(v[0])]),
                    lambda va, vb: np.array([va[0] - ratio * va[1] - u_metal, vb[0]]),
                    z, np.vstack([start, -start]), tol=1e-8, max_nodes=20000)
    assert sol.status == 0
    return -sol.y[1, 0], sol.y[0, 0]


step = 0.02
worst_flat = 0.0
for ratio in (0.0, 0.15, 1.0):
    for u_metal in (0.0, 2.0):
        numeric = (flat_charge(u_metal + step, ratio)[0]
                   - flat_charge(u_metal - step, ratio)[0]) / (2 * step)
        charge, u_diffuse = flat_charge(u_metal, ratio)
        assert abs(charge - 2 * np.sinh(u_diffuse / 2)) < 1e-5
        formula = 1 / (ratio + 1 / np.cosh(u_diffuse / 2))
        worst_flat = max(worst_flat, abs(numeric / formula - 1))
assert worst_flat < 3e-4     # finite-difference error is of order step**2


# ---------- corrugated electrode: two-dimensional linearized equation ----------
def chebyshev(n):
    t = np.cos(np.pi * np.arange(n + 1) / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2
    c = c * (-1.0) ** np.arange(n + 1)
    D = np.outer(c, 1 / c) / (t[:, None] - t[None, :] + np.eye(n + 1))
    return D - np.diag(D.sum(axis=1))


def rough_flux(kap, ell, period, slope, nx=25, nz=48):
    """Charge per projected area, per unit potential, divided by eps (1/nm).
    Surface z = (slope/q) cos(q x); ell = eps/C_H; height is measured
    from the local surface, so the mapped domain is a rectangle."""
    q = 2 * np.pi / period
    theta = 2 * np.pi * np.arange(nx) / nx
    diff = theta[:, None] - theta[None, :]
    index = np.arange(nx)
    sign = (-1.0) ** (index[:, None] - index[None, :])
    Dx = q * 0.5 * sign / np.sin(diff / 2 + np.eye(nx))
    np.fill_diagonal(Dx, 0.0)
    depth = 16 / kap
    Dz = -2 / depth * chebyshev(nz)
    m = nz + 1
    s1 = -slope * np.sin(theta)
    s2 = -slope * q * np.cos(theta)
    A = (np.kron(Dx @ Dx, np.eye(m)) - 2 * np.kron(s1[:, None] * Dx, Dz)
         + np.kron(np.diag(1 + s1**2), Dz @ Dz) - np.kron(np.diag(s2), Dz)
         - kap**2 * np.eye(nx * m))
    wall = np.arange(nx) * m
    first = np.eye(m)[:1]
    flux = (np.kron(s1[:, None] * Dx, first)
            - np.kron(np.diag(1 + s1**2), Dz[:1]))
    A[wall] = (np.kron(np.eye(nx), first)
               + ell * flux / np.sqrt(1 + s1**2)[:, None])
    A[wall + nz] = np.kron(np.eye(nx), np.eye(m)[-1:])
    rhs = np.zeros(nx * m)
    rhs[wall] = 1.0
    return np.mean(flux @ np.linalg.solve(A, rhs))


# Perturbation formula for the area factor seen by the diffuse layer (q = 1).
small = 0.05
for kap in (0.3, 1.0, 3.0):
    excess = rough_flux(kap, 0.0, 2 * np.pi, small) / kap - 1
    predicted = small**2 * kap / 2 * (np.sqrt(kap**2 + 1) - kap)
    assert abs(excess / predicted - 1) < 0.01


def area_factor(slope):
    return quad(lambda t: np.sqrt(1 + (slope * np.sin(t))**2), 0, np.pi)[0] / np.pi


max_slope = brentq(lambda s: area_factor(s) - R_true, 0.1, 3.0)


def rough_capacitance(period):
    return np.array([eps * 1e9 * TO_UF * rough_flux(k, inner_length, period, max_slope)
                     for k in kappa])


C_coarse = rough_capacitance(period_coarse)
C_fine = rough_capacitance(period_fine)
line_law = R_true / (1 / C_H_true + 1 / C_GC)
coarse_deviation = np.max(np.abs(C_coarse / line_law - 1))
assert coarse_deviation < 3e-3
refined = rough_flux(kappa[0], inner_length, period_fine, max_slope, nx=31, nz=64)
assert abs(refined * eps * 1e9 * TO_UF / C_fine[0] - 1) < 1e-3


# ---------- Parsons-Zobel fit for equal relative errors ----------
def fit(x, C):
    S, Sx, Sxx = (C**2).sum(-1), (C**2 * x).sum(-1), (C**2 * x**2).sum(-1)
    Sy, Sxy = C.sum(-1), (C * x).sum(-1)
    det = S * Sxx - Sx**2
    return (Sxx * Sy - Sx * Sxy) / det, (S * Sxy - Sx * Sy) / det


def extract(C):
    a, b = fit(1 / C_GC, C)
    misfit = np.max(np.abs(1 - C * (a + b / C_GC)))
    return 1 / b, b / a, 100 * misfit


C_data = np.round(C_coarse, 2)
x, y = 1 / C_GC, 1 / C_data
intercept, slope_fit = fit(x, C_data)
R_fit, C_H_fit, misfit = extract(C_data)
assert abs(R_fit / R_true - 1) < 0.01
assert abs(C_H_fit / C_H_true - 1) < 0.02
b_two = (y[0] - y[-1]) / (x[0] - x[-1])
a_two = y[-1] - b_two * x[-1]

# Error propagation against random noise.
M = C_data[:, None] * np.column_stack([np.ones_like(x), x])
cov = relative_error**2 * np.linalg.inv(M.T @ M)
err_R = np.sqrt(cov[1, 1]) / slope_fit
err_H = np.sqrt(cov[0, 0] / intercept**2 + cov[1, 1] / slope_fit**2
                - 2 * cov[0, 1] / (intercept * slope_fit))
rng = np.random.default_rng(7)
noisy = C_data * (1 + relative_error * rng.standard_normal((20000, len(x))))
a_noisy, b_noisy = fit(x, noisy)
mc_R = np.std(1 / b_noisy) / R_fit
mc_H = np.std(b_noisy / a_noisy) / C_H_fit
assert abs(mc_R / err_R - 1) < 0.05
assert abs(mc_H / err_H - 1) < 0.05

# ---------- neglected effects ----------
R_small, H_small, misfit_small = extract(C_fine)
assert R_small < R_fit - 0.05

# Two equal sets of large patches, held midway between their zero-charge potentials.
u_offset = patch_split / 2 / thermal_volt
C_patch = []
for cgc in C_GC:
    u0 = brentq(lambda u: u + 2 * cgc / C_H_true * np.sinh(u / 2) - u_offset, 0, u_offset)
    C_patch.append(R_true / (1 / C_H_true + 1 / (cgc * np.cosh(u0 / 2))))
R_patch, H_patch, misfit_patch = extract(np.array(C_patch))
assert R_patch > R_fit + 0.05

eps_salt = (eps_r - decrement * conc / 1000) * const.epsilon_0
C_GC_salt = eps_salt * inverse_debye(conc, eps_salt) * 1e9 * TO_UF
R_salt, H_salt, misfit_salt = extract(R_true / (1 / C_H_true + 1 / C_GC_salt))
bjerrum = const.e**2 / (4 * np.pi * eps * kT) * 1e9

# ---------- output ----------
print(f"Temperature {temperature:.2f} K, relative permittivity {eps_r:.1f}")
print(f"Thermal voltage kT/e = {1000 * thermal_volt:.3f} mV")
print(f"Model behind the data: R = {R_true:.2f}, C_H = {C_H_true:.1f} uF/cm2")
print(f"Corrugation: period {period_coarse:.0f} nm, amplitude "
      f"{max_slope * period_coarse / (2 * np.pi):.1f} nm, largest slope {max_slope:.4f}")
print("c (mmol/L) | Debye length (nm) | C_GC (uF/cm2) | C data (uF/cm2)"
      " | x=1/C_GC (cm2/uF) | y=1/C (cm2/uF)")
for i in range(len(conc)):
    print(f"{conc[i]:6.0f} | {1 / kappa[i]:7.3f} | {C_GC[i]:8.3f} | "
          f"{C_data[i]:7.2f} | {x[i]:.6f} | {y[i]:.6f}")
print(f"Largest deviation of unrounded data from line law: {100 * coarse_deviation:.3f} %")
print(f"Two-point (first, last): slope {b_two:.4f}, intercept {a_two:.6f} cm2/uF")
print(f"Two-point: R = {1 / b_two:.4f}, C_H = {b_two / a_two:.2f} uF/cm2")
print(f"Sum C^2 = {np.sum(C_data**2):.4f} (uF/cm2)^2")
print(f"Sum C^2 x = {np.sum(C_data**2 * x):.5f} uF/cm2")
print(f"Sum C^2 x^2 = {np.sum(C_data**2 * x**2):.6f} (no unit)")
print(f"Sum C = {np.sum(C_data):.2f} uF/cm2")
print(f"Sum C x = {np.sum(C_data * x):.6f} (no unit)")
print(f"Weighted fit: slope {slope_fit:.5f} (no unit), intercept {intercept:.6f} cm2/uF")
print(f"Roughness factor R = {R_fit:.4f}")
print(f"1/intercept = R*C_H = {1 / intercept:.2f} uF/cm2 of geometric area")
print(f"C_H = slope/intercept = {C_H_fit:.2f} uF/cm2 of true area"
      f" = {C_H_fit / TO_UF:.4f} F/m2")
print(f"Largest relative misfit of the line: {misfit:.3f} %")
print(f"Assumed relative error of each C: {100 * relative_error:.1f} %")
print(f"Propagated error: R {100 * err_R:.2f} %, C_H {100 * err_H:.2f} %")
print(f"Error from random noise: R {100 * mc_R:.2f} %, C_H {100 * mc_H:.2f} %")
print("Neglected effects: apparent R | apparent C_H (uF/cm2) | largest misfit (%)")
print(f"Fine corrugation, period {period_fine:.0f} nm, amplitude "
      f"{max_slope * period_fine / (2 * np.pi):.2f} nm: "
      f"{R_small:.3f} | {H_small:.1f} | {misfit_small:.2f}")
print(f"Patches split by {1000 * patch_split:.0f} mV: "
      f"{R_patch:.3f} | {H_patch:.1f} | {misfit_patch:.2f}")
print(f"Permittivity lowered by {decrement:.0f} per mol/L (rough): "
      f"{R_salt:.3f} | {H_salt:.1f} | {misfit_salt:.2f}")
print(f"Bjerrum length {bjerrum:.3f} nm; ratio to Debye length: "
      f"{bjerrum * kappa[0]:.3f} at {conc[0]:.0f} mmol/L, "
      f"{bjerrum * kappa[-1]:.3f} at {conc[-1]:.0f} mmol/L")
print("PASS")
```

Printed output:

```
Temperature 298.15 K, relative permittivity 78.4
Thermal voltage kT/e = 25.693 mV
Model behind the data: R = 1.20, C_H = 70.0 uF/cm2
Corrugation: period 1000 nm, amplitude 152.4 nm, largest slope 0.9575
c (mmol/L) | Debye length (nm) | C_GC (uF/cm2) | C data (uF/cm2) | x=1/C_GC (cm2/uF) | y=1/C (cm2/uF)
     2 |   6.798 |   10.211 |   10.69 | 0.097929 | 0.093545
     5 |   4.299 |   16.146 |   15.74 | 0.061936 | 0.063532
    10 |   3.040 |   22.834 |   20.66 | 0.043795 | 0.048403
    20 |   2.150 |   32.292 |   26.52 | 0.030968 | 0.037707
    50 |   1.360 |   51.057 |   35.43 | 0.019586 | 0.028225
   100 |   0.961 |   72.206 |   42.65 | 0.013849 | 0.023447
Largest deviation of unrounded data from line law: 0.006 %
Two-point (first, last): slope 0.8337, intercept 0.011900 cm2/uF
Two-point: R = 1.1994, C_H = 70.06 uF/cm2
Sum C^2 = 4566.4771 (uF/cm2)^2
Sum C^2 x = 116.78646 uF/cm2
Sum C^2 x^2 = 4.369859 (no unit)
Sum C = 151.69 uF/cm2
Sum C x = 5.032395 (no unit)
Weighted fit: slope 0.83362 (no unit), intercept 0.011898 cm2/uF
Roughness factor R = 1.1996
1/intercept = R*C_H = 84.04 uF/cm2 of geometric area
C_H = slope/intercept = 70.06 uF/cm2 of true area = 0.7006 F/m2
Largest relative misfit of the line: 0.017 %
Assumed relative error of each C: 1.0 %
Propagated error: R 1.02 %, C_H 3.11 %
Error from random noise: R 1.02 %, C_H 3.10 %
Neglected effects: apparent R | apparent C_H (uF/cm2) | largest misfit (%)
Fine corrugation, period 10 nm, amplitude 1.52 nm: 1.050 | 92.7 | 1.19
Patches split by 100 mV: 1.688 | 41.3 | 1.27
Permittivity lowered by 15 per mol/L (rough): 1.202 | 69.2 | 0.06
Bjerrum length 0.715 nm; ratio to Debye length: 0.105 at 2 mmol/L, 0.744 at 100 mmol/L
PASS
```
